# Spin polarisation by circularly polarised light in a GaAs-type semiconductor

## Problem

Gallium arsenide has its smallest gap at the zone centre. The conduction states there are s-like, with two spin directions. The valence states are p-like, and spin-orbit coupling splits them into an upper multiplet with total angular momentum $j=3/2$ and a lower one with $j=1/2$, the split-off band. The splitting $\Delta$ is roughly 0.3 eV.

Circularly polarised light travels along $+z$ through an unstrained bulk crystal with filled valence and empty conduction bands. Each absorbed photon adds one unit $\hbar$ of angular momentum along $+z$. Let $n_\uparrow$ and $n_\downarrow$ be the numbers of conduction electrons created with spin along $+z$ and $-z$, and define

$$P=\frac{n_\uparrow-n_\downarrow}{n_\uparrow+n_\downarrow}.$$

1. Find $P$ for a photon energy just above the gap.
2. Find $P$ when the split-off band also absorbs, and state precisely how much it must contribute for $P$ to vanish.
3. Let $\varepsilon$ be the photon energy minus the gap. Evaluate $P(\varepsilon)$ for parabolic bands with $\Delta=0.30$ eV and masses 0.07 (conduction), 0.50 (heavy hole), 0.08 (light hole) and 0.15 (split-off), in electron masses. These are round model parameters, not measured GaAs data.

Take the light as weak and the transitions as electric-dipole ones, with an s–p dipole integral independent of the wavevector $\mathbf k$. The attraction between the created electron and hole is neglected. The bands are isotropic. $P$ refers to the moment of creation, before spin relaxation or recombination. Angular momenta are in units of $\hbar$, and all state labels refer to valence electrons.

## First estimate by scaling

The light intensity and the dipole integral multiply $n_\uparrow$ and $n_\downarrow$ alike, so they cancel in $P$. What remains is a function of $\varepsilon/\Delta$ and of mass ratios.

The electric field acts on the orbital motion and leaves spin alone. A spin polarisation therefore needs spin-orbit coupling in the valence states. For $l=1$ and $s=1/2$,

$$\mathbf L\cdot\mathbf S=\tfrac12\left[j(j+1)-2-\tfrac34\right],$$

which is $+1/2$ for $j=3/2$ and $-1$ for $j=1/2$. In the upper multiplet, spin and orbital moment thus tend to be parallel. Light that adds $+1$ can reach an s state, with orbital component $m=0$, from $m=-1$. The spin that accompanies $m=-1$ in the upper multiplet is mostly down. Hence $P$ should be negative near the gap. Its size should be of order one, because the composition of a $j=3/2$ state contains no small parameter.

For $\varepsilon\gg\Delta$ the splitting matters little. The density of transitions in a parabolic band grows as the square root of the energy above its threshold, and the split-off threshold lies higher by $\Delta$. For equal masses, the relative deficit of split-off transitions is

$$1-\sqrt{1-\Delta/\varepsilon}\approx\frac{\Delta}{2\varepsilon}.$$

This suggests $|P|\sim\Delta/(2\varepsilon)$, up to a numerical factor that scaling cannot supply.

## Exact solution within the model

### Selection rule and valence states

The dipole operator for this light is proportional to $(x+iy)/\sqrt2$, which varies with azimuth as $e^{i\phi}$. A p orbital varies as $e^{im\phi}$ and the s orbital is constant. The azimuthal integral of $e^{i(m+1)\phi}$ vanishes unless $m=-1$. Since spin is unchanged, each transition rate is proportional to the weight of $|{-1},\uparrow\rangle$ or $|{-1},\downarrow\rangle$ in the valence state.

Write valence states as $|j,m_j\rangle$ and products as $|m,\text{spin}\rangle$. The lowest state of the upper multiplet has a single possible composition:

$$|\tfrac32,-\tfrac32\rangle=|{-1},\downarrow\rangle.$$

Apply $J_+=L_++S_+$ to both sides. The general factor is $\sqrt{j(j+1)-m_j(m_j+1)}$. On the left it is $\sqrt{15/4-3/4}=\sqrt3$. On the right, $L_+$ gives $\sqrt2\,|0,\downarrow\rangle$ and $S_+$ gives $|{-1},\uparrow\rangle$. Division by $\sqrt3$ yields

$$|\tfrac32,-\tfrac12\rangle=\sqrt{\tfrac23}\,|0,\downarrow\rangle+\sqrt{\tfrac13}\,|{-1},\uparrow\rangle.$$

The $j=1/2$ state with the same $m_j$ is the orthogonal combination:

$$|\tfrac12,-\tfrac12\rangle=\sqrt{\tfrac13}\,|0,\downarrow\rangle-\sqrt{\tfrac23}\,|{-1},\uparrow\rangle.$$

The three states with $m_j>0$ contain no $m=-1$ part, since that would require a spin component of at least $3/2$. They do not absorb this light. The squared coefficients of the $m=-1$ parts are the relative rates:

- heavy hole, $|3/2,-3/2\rangle$, to spin down: $1$
- light hole, $|3/2,-1/2\rangle$, to spin up: $1/3$
- split-off, $|1/2,-1/2\rangle$, to spin up: $2/3$

The Clebsch-Gordan weights are therefore in the ratio $3:1:2$.

### Polarisation at the gap

Just above the gap, the $j=3/2$ states alone can absorb. Counting the heavy- and light-hole transitions equally,

$$P=\frac{1-3}{1+3}=-\frac12.$$

The magnitude is 50 per cent, and the mean electron spin is opposite to the angular momentum delivered by the light. Reversing the helicity exchanges up and down and changes the sign of $P$. There is no conflict with conservation of angular momentum, because the orbital part and the state left behind in the valence band also enter the balance.

If the split-off transition is added with the same weight per state,

$$P=\frac{(1+2)-3}{1+2+3}=0.$$

The cancellation has a simple cause. The six p states together span the full product of three orbital states and two spin states. Summed over this complete set, the light finds $|{-1},\uparrow\rangle$ and $|{-1},\downarrow\rangle$ once each, however spin-orbit coupling has combined them.

### Why different hole masses do not spoil the result

Equal counting of heavy and light holes needs a justification. Real transitions occur at $\mathbf k\neq0$, where the two bands have different masses and hence different densities of transitions. Moreover, the hole states there are quantised along $\mathbf k$, not along $z$.

Let $\theta$ be the angle between $\mathbf k$ and $z$, and let $c=\cos\theta$. Choose $\mathbf k$ in the $xz$ plane, along $\mathbf n=(\sin\theta,0,c)$. The vectors $\mathbf u=(c,0,-\sin\theta)$ and $\mathbf v=(0,1,0)$ complete a right-handed set, with $\mathbf u\times\mathbf v=\mathbf n$. The orbitals with component $\pm1$ along $\mathbf k$ point along $\mp(\mathbf u\pm i\mathbf v)/\sqrt2$. Their dipole amplitudes are the products of these vectors, without complex conjugation, with $(1,i,0)/\sqrt2$:

$$a_+=-\frac{c+i\cdot i}{2}=\frac{1-c}{2},\qquad a_-=\frac{c-i\cdot i}{2}=\frac{1+c}{2}.$$

A heavy-hole state has component $\pm3/2$ along $\mathbf k$, so its spin is parallel to its orbital moment. The rate into spin along $\mathbf k$ is thus $a_+^2$, and the rate into spin against $\mathbf k$ is $a_-^2$. These come from two different initial states, so rates are added, not amplitudes. The total rate $T_h$ is

$$T_h=\frac{(1-c)^2+(1+c)^2}{4}=\frac{1+c^2}{2}.$$

The difference of the rates is $[(1-c)^2-(1+c)^2]/4=-c$. This is a spin signal along $\mathbf k$. Projection on $z$ brings another factor $c$, so the signal along $z$, up minus down, is

$$D_h=-c^2.$$

A different azimuth of $\mathbf k$ changes only the phase of the amplitudes, so these expressions hold for all directions. Isotropic bands at fixed photon energy contribute a whole spherical shell of $\mathbf k$. The average of $c^2$ over a sphere is $1/3$, which gives

$$\langle T_h\rangle=\tfrac23,\qquad \langle D_h\rangle=-\tfrac13,\qquad P_h=-\tfrac12.$$

For the light holes, use the complete $j=3/2$ multiplet. A sum over all its states does not depend on the quantisation axis, so the zone-centre rates may be used. The total is $1+1/3=4/3$ and the signal is $1/3-1=-2/3$. Subtracting the heavy-hole part leaves

$$\langle T_l\rangle=\tfrac43-\tfrac23=\tfrac23,\qquad \langle D_l\rangle=-\tfrac23+\tfrac13=-\tfrac13,\qquad P_l=-\tfrac12.$$

Each band separately gives $-1/2$, so their relative weight is irrelevant. This holds while $\mathbf k$ is small enough for $j$ to remain a good label.

The average over directions is essential. If strain or confinement separates the bands at the zone centre with $z$ as the quantisation axis, the heavy-hole transition alone gives $P=-1$ and the light-hole transition alone gives $P=+1$.

### Including the split-off band

The $j=1/2$ multiplet is also complete in itself. Its total and its signal are both $2/3$, whatever the direction of $\mathbf k$. Let $g_h$, $g_l$ and $g_{so}$ be the joint densities of states, that is, the numbers of valence–conduction pairs per unit photon energy. Weighting each band by its $g$,

$$P=\frac{-\frac13g_h-\frac13g_l+\frac23g_{so}}{\frac23(g_h+g_l+g_{so})}
=-\frac{g_h+g_l-2g_{so}}{2(g_h+g_l+g_{so})}.$$

With $g_{so}=0$ this returns $-1/2$. It vanishes when

$$g_{so}=\frac{g_h+g_l}{2}.$$

This is the precise meaning of an equal contribution: the split-off band must have the average joint density of states of the other two bands. Equal total absorption by the two multiplets is a different condition. It requires $g_{so}=g_h+g_l$, and the formula then gives $P=+1/4$.

### Parabolic bands

In atomic units a transition at wavevector $k$ has energy $k^2/(2\mu)$ above its threshold. The reduced mass obeys $1/\mu=1/m_c+1/m_v$, because the conduction energy rises and the valence energy falls with $k$. The number of states in a shell is proportional to $k^2\,dk$. If $\varepsilon'$ is the energy above threshold, then $dk/d\varepsilon'=\mu/k$ and

$$g\propto k^2\,\frac{\mu}{k}=\mu k=\mu\sqrt{2\mu\varepsilon'}\propto\mu^{3/2}\sqrt{\varepsilon'}.$$

Here $\varepsilon'=\varepsilon$ for heavy and light holes, and $\varepsilon'=\varepsilon-\Delta$ for the split-off band. Let $r=\sqrt{1-\Delta/\varepsilon}$ for $\varepsilon\ge\Delta$. For equal reduced masses the densities are in the ratio $1:1:r$, so

$$P=-\frac{2-2r}{2(2+r)}=-\frac{1-r}{2+r}.$$

For the given masses, $\mu=0.06140$, $0.03733$ and $0.04773$ for heavy, light and split-off. The values of $\mu^{3/2}$, computed from the unrounded $\mu$ and in units of $10^{-3}$, are $15.22$, $7.21$ and $10.43$. At $\varepsilon=0.60$ eV, $r=\sqrt{1/2}=0.7071$, and the split-off weight, again computed from unrounded values, becomes $7.37$. Then

$$P=-\frac{15.22+7.21-2\times7.37}{2(15.22+7.21+7.37)}\approx-0.129.$$

Equal reduced masses give $P=-0.2929/2.7071\approx-0.108$ at the same energy.

## Comparison of estimate and solution

The scaling argument gave the correct sign and order of magnitude at the gap. The factor $1/2$ required the weights $3:1$. For higher energies, the table sets the estimate beside the parabolic results, all in per cent.

| $\varepsilon$ (eV) | $\Delta/(2\varepsilon)$ | $\lvert P\rvert$, equal $\mu$ | $\lvert P\rvert$, model masses |
|---|---|---|---|
| 0.40 | 37.5 | 20.0 | 21.7 |
| 0.60 | 25.0 | 10.8 | 12.9 |
| 1.20 | 12.5 | 4.7 | 6.9 |

The estimate is too large by a factor between about two and three for equal reduced masses. Expansion of the solution explains this. For small $\Delta/\varepsilon$, $1-r\approx\Delta/(2\varepsilon)$ and $2+r\approx3$, so

$$P\approx-\frac{\Delta}{6\varepsilon}.$$

The power of $\varepsilon$ was right, and the missing factor is $1/3$: the deficit occurs in one band, while all three bands absorb.

For unequal masses the parabolic formula departs from the estimate altogether. As $r\to1$, it tends to

$$P\to-\frac{15.22+7.21-2\times10.43}{2(15.22+7.21+10.43)}\approx-0.024,$$

and not to zero. The zero condition would require $r=(15.22+7.21)/(2\times10.43)\approx1.08$, whereas $r$ is less than one. With a split-off mass above about $0.176$ the required $r$ would fall below one, and the formula would pass through zero and become positive. Both statements are properties of parabolic bands with fixed $j$, taken at $\varepsilon\gg\Delta$, where that description no longer holds. In an isotropic six-band model that keeps the mixing described below, the split-off mass is not free: $1/m_{so}=(1/m_h+1/m_l)/2$, so $m_{so}\approx0.138$ for the given hole masses. There $P$ does tend to zero, roughly as $-0.155\,\Delta/\varepsilon$, so the power law of the estimate survives unequal masses.

In neither case does $P$ drop to zero at the split-off threshold, because $g_{so}$ starts from zero there. At $\varepsilon=0.35$ eV, 0.05 eV above that threshold, the model masses still give about $-28$ per cent. This smooth onset belongs to free electron–hole pairs. Their Coulomb attraction makes absorption begin with a finite step. With the hydrogenic enhancement factor and a dielectric constant of 12.9, $P$ jumps from $-50$ to about $-22$ per cent at the threshold and is about $-18$ per cent at 0.35 eV.

The parabolic results have a limit of their own. As $k$ grows, light-hole and split-off states mix, and $j$ ceases to be a good label. Heavy holes are unaffected in an isotropic model, because $j=1/2$ has no state with component $\pm3/2$ along $\mathbf k$. The program treats a six-band model in which the p orbital pointing along $\mathbf k$ is lowered by $0.30\Delta$, which gives a heavy–light splitting of $0.18\Delta$. Averaged over directions of $\mathbf k$, the light-hole polarisation is then $-46.55$ per cent instead of $-50$, and the split-off value is $96.55$ per cent instead of $100$.

Such mixing sets in early. For the model masses at $\varepsilon=0.10$ eV, the light-hole transition has $k^2/2=\mu\varepsilon=0.003733$ eV, with masses in electron masses. The heavy–light splitting at that $k$ is $0.003733\,(1/0.08-1/0.50)\approx0.039$ eV, or $0.13\Delta$. In the isotropic six-band model with the same conduction, heavy-hole and light-hole masses, the total $P$ is $-49.5$ per cent at 0.10 eV, $-44$ at 0.29 eV, $-24$ at 0.35 eV, $-18$ at 0.40 eV, $-10$ at 0.60 eV and $-4.3$ at 1.20 eV. From 0.29 eV upwards the parabolic values are thus too large in magnitude by several points. The value $-1/2$ is the limit at the gap, and the entries at higher energy illustrate the competition between bands without predicting GaAs data. The sum over all six valence states with equal weights remains unpolarised despite the mixing, since those states still span the complete product space. The numerical output below lists the values for each band.

## Calculated quantities

```
Zone-centre rates, relative to the heavy-hole rate (no unit)
  heavy hole to spin down: 1.0000
  light hole to spin up:   0.3333
  split-off to spin up:    0.6667
  heavy/light ratio:       3.0000
  split-off/light ratio:   2.0000
P at the gap: -50.00 per cent
|P| with all six states equally weighted: 0.00 per cent
Direction-averaged small-k generation (no unit)
  heavy: total 0.6667, spin signal -0.3333, P -0.5000
  light: total 0.6667, spin signal -0.3333, P -0.5000
  split-off: total 0.6667, spin signal 0.6667, P 1.0000
P for equal total absorption by j=3/2 and j=1/2: 25.00 per cent
Model parameters
  spin-orbit splitting: 0.30 eV
  conduction mass: 0.07 electron masses
  heavy: mass 0.50, reduced mass 0.06140 electron masses
  light: mass 0.08, reduced mass 0.03733 electron masses
  split-off: mass 0.15, reduced mass 0.04773 electron masses
  equal-mass comparison: reduced mass 0.05 electron masses
Photon energy above gap (eV); P, model masses; P, equal masses (%)
  0.10; -50.00; -50.00
  0.35; -27.58; -26.16
  0.40; -21.71; -20.00
  0.60; -12.89; -10.82
  1.20; -6.94; -4.67
High-energy limit of parabolic formula, model masses: -2.40 per cent
Six-band mixing example, orbital shift 0.30 Delta
  heavy-light splitting: 0.1783 Delta
  heavy P: -50.00 per cent
  light P: -46.55 per cent
  split-off P: 96.55 per cent
```
